# Direct Perturbation Theory at Order c^-4 for the Hydrogenic 1s Level: test program

```python
"""Second-order direct perturbation theory (DPT) for the Dirac 1s level.

Result under test: for V = -Z/r the coefficient of c^-4 in the 1s energy is
E2 = -Z^6/16 (Hartree atomic units, rest energy removed), from convergent
integrals only; Pauli-type pieces of E2 diverge separately but not in sum.

Symbols: lam = c^-2; phi = upper radial function; q = lower radial function,
chi = -i (sigma.rhat) q, true lower component = chi/c; v = V - E0;
g = phi0'/phi0; phi1 = f*phi0; W = sigma.p v sigma.p / 4.
Radial Dirac equations for s1/2:
    phi' = (2 - lam (V-E)) q,     q' = -2 q/r + (V-E) phi.
Smooth model: phi0 = exp(-Z u), u = sqrt(r^2+a^2), E0 = -Z^2/2.
F2 = second-order energy of the Pauli operator h2 = -p^4/8 + (lap V)/8 (s state);
R4 = remaining part of E2, to be supplied by the next operator's expectation value.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- exact point-charge solution, symbolic ----------
r, Z, gam, lam, L = sp.symbols("r Z gamma lambda L", positive=True)
lam_of_gam = (1 - gam**2) / Z**2
E_exact = (gam - 1) / lam_of_gam
log_slope = (gam - 1) / r - Z              # phi'/phi of r^(gamma-1) exp(-Z r)
ratio = (gam - 1) / (lam_of_gam * Z)       # q/phi, independent of r
pot = -Z / r
assert sp.simplify(log_slope - (2 - lam_of_gam * (pot - E_exact)) * ratio) == 0
assert sp.simplify(ratio * log_slope + 2 * ratio / r - (pot - E_exact)) == 0
root_series = sp.series(sp.sqrt(1 - lam * Z**2), lam, 0, 5).removeO()
energy_series = sp.expand((root_series - 1) / lam)
exact_coeff = [sp.simplify(energy_series.coeff(lam, k) / Z**(2 * k + 2))
               for k in range(3)]

# ---------- first-order DPT functions, symbolic; L stands for <ln r> ----------
v_s = -Z / r + Z**2 / 2
phi0_s = sp.exp(-Z * r)
q0_s = sp.diff(phi0_s, r) / 2
phi1_s = -(Z**2 / 2) * (sp.log(r) - L) * phi0_s
q1_s = (sp.diff(phi1_s, r) + v_s * q0_s) / 2
E1_s = -Z**4 / 8
residual = v_s * phi1_s - sp.diff(q1_s, r) - 2 * q1_s / r - E1_s * phi0_s
assert sp.simplify(sp.expand(residual / phi0_s)) == 0
pole_phi = sp.limit(sp.expand(r * sp.diff(phi1_s, r) / phi0_s / 2), r, 0)
pole_v = sp.limit(sp.expand(r * v_s * q0_s / phi0_s / 2), r, 0)
assert pole_phi != 0 and sp.simplify(pole_phi + pole_v) == 0

# ---------- point-charge energy terms by quadrature, Z = 83 ----------
charge = 83.0


def mean(function):
    """Average over the 1s density, with x = Z r as integration variable."""
    def integrand(x):
        return 4 * x * x * np.exp(-2 * x) * function(x / charge)
    return (quad(integrand, 0, 1, epsabs=1e-10, epsrel=1e-11, limit=200)[0]
            + quad(integrand, 1, 40, epsabs=1e-10, epsrel=1e-11, limit=200)[0])


def v_point(s):
    return -charge / s + charge**2 / 2


mean_log = mean(np.log)
q0_ratio = -charge / 2                     # q0/phi0


def f_point(s, shift=0.0):
    return -(charge**2 / 2) * (np.log(s) - mean_log) + shift


def dphi1_ratio(s, shift=0.0):             # phi1'/phi0
    return -(charge**2) / (2 * s) - charge * f_point(s, shift)


def q1_ratio(s, shift=0.0):                # q1/phi0
    return (dphi1_ratio(s, shift) + v_point(s) * q0_ratio) / 2


E1_point = mean(lambda s: q0_ratio**2 * v_point(s))
lower_norm = mean(lambda s: q0_ratio**2 + 0 * s)


def E2_from_lower(shift):
    return (mean(lambda s: q0_ratio * v_point(s) * q1_ratio(s, shift))
            - E1_point * mean(lambda s: f_point(s, shift))
            - E1_point * lower_norm)


term_response = mean(lambda s: v_point(s) * q0_ratio * dphi1_ratio(s) / 2)
term_square = mean(lambda s: q0_ratio**2 * v_point(s)**2 / 2)
term_norm = -E1_point * lower_norm
E2_point = E2_from_lower(0.0)
E2_shifted = E2_from_lower(0.7 * charge**2)
z4, z6 = charge**4, charge**6
assert abs(E1_point / z4 - float(exact_coeff[1])) < 1e-8
assert abs(E2_point / z6 - float(exact_coeff[2])) < 1e-7
assert abs(E2_shifted / z6 - E2_point / z6) < 1e-7
assert abs((term_response + term_square + term_norm - E2_point) / z6) < 1e-7
for value, expected in ((term_response, -1 / 4), (term_square, 5 / 32),
                        (term_norm, 1 / 32)):
    assert abs(value / z6 - expected) < 1e-7
slope_energy = -0.5 * mean(lambda s: (charge**2 / (2 * s))**2)
assert abs((slope_energy - term_response) / z6) < 1e-7

# ---------- smooth potential, Z = 1 ----------
ZS = 1.0


def smooth_potential(s, a):
    """V, V' and Laplacian of V for phi0 = exp(-Z sqrt(r^2+a^2))."""
    u = np.sqrt(s * s + a * a)
    value, slope, laplacian = 0.0, 0.0, 0.0
    for factor, n in ((-ZS, -1), (-ZS**2 * a * a / 2, -2), (-ZS * a * a / 2, -3)):
        value = value + factor * u**n
        slope = slope + factor * n * s * u**(n - 2)
        laplacian = laplacian + factor * (3 * n * u**(n - 2)
                                          + n * (n - 2) * s * s * u**(n - 4))
    return value, slope, laplacian


ORDER = 14
nodes, weights = np.polynomial.legendre.leggauss(ORDER)
leg = np.polynomial.legendre.legvander(nodes, ORDER)
leg_int = np.empty((ORDER, ORDER))
leg_int[:, 0] = nodes + 1
for k in range(1, ORDER):
    leg_int[:, k] = (leg[:, k + 1] - leg[:, k - 1]) / (2 * k + 1)
partial_matrix = leg_int @ np.linalg.inv(leg[:, :ORDER])


def smooth_energies(a):
    """E1, E2 (DPT), E1 from h2, F2 and R4 for smoothing length a."""
    edges = np.linspace(np.log(a * 1e-4), np.log(30 / ZS), 221)
    half = (edges[1] - edges[0]) / 2
    s = np.exp((edges[:-1] + half)[:, None] + half * nodes[None, :])
    u = np.sqrt(s * s + a * a)
    density = s * s * np.exp(-2 * ZS * (u - a))
    V, dV, lapV = smooth_potential(s, a)
    v, g = V + ZS**2 / 2, -ZS * s / u

    def total(F):
        return np.sum((F * s) @ weights) * half

    def running(F):
        """Integral from 0 to s of F whose full integral is zero."""
        inside = (F * s) @ partial_matrix.T * half
        panel = (F * s) @ weights * half
        before = np.cumsum(panel) - panel
        after = np.cumsum(panel[::-1])[::-1] - panel
        outward = before[:, None] + inside
        inward = -(after[:, None] + panel[:, None] - inside)
        return np.where(s < 1 / ZS, outward, inward)

    norm = total(density)

    def avg(F):
        return total(density * F) / norm

    E1 = avg(g * g * v) / 4
    df = -g * v / 2 + running(density * (g * g * v / 2 - 2 * E1)) / density
    E2 = -avg(df**2) / 2 + avg(g * g * v * v) / 8 - E1 * avg(g * g) / 4
    h2_local = -lapV / 8 - dV * g / 2 - v * v / 2      # (h2 phi0)/phi0
    E1_pauli = avg(h2_local)
    df_pauli = 2 * running(density * (h2_local - E1_pauli)) / density
    F2 = -avg(df_pauli**2) / 2
    R4 = avg(g * g * v * v) / 4 + avg(g * v * dV) / 8 + avg(dV**2) / 32
    return E1, E2, E1_pauli, F2, R4


# ---------- direct Dirac solution in the smooth potential ----------
a_test = 0.5


def dirac_energy(lam_value):
    """Ground level from matching q/phi integrated outward and inward."""
    def mismatch(E):
        def rhs(s, y):
            w = smooth_potential(s, a_test)[0] - E
            return -2 * y / s + w - (2 - lam_value * w) * y * y
        start, far, match = 1e-4, 25.0, 1.0
        y_start = (smooth_potential(0.0, a_test)[0] - E) * start / 3
        w_far = smooth_potential(far, a_test)[0] - E
        y_far = (-1 / far - np.sqrt(1 / far**2 + 2 * w_far)) / 2
        opts = dict(method="DOP853", rtol=1e-12, atol=1e-14)
        out = solve_ivp(rhs, (start, match), [y_start], **opts).y[0, -1]
        inn = solve_ivp(rhs, (far, match), [y_far], **opts).y[0, -1]
        return out - inn
    return brentq(mismatch, -ZS**2 / 2 - 0.05, -ZS**2 / 2 + 0.05,
                  xtol=1e-14, rtol=1e-14)


step = 0.01
E_center = dirac_energy(0.0)
first, second = [], []
for h in (step, 2 * step):
    plus, minus = dirac_energy(h), dirac_energy(-h)
    first.append((plus - minus) / (2 * h))
    second.append((plus + minus - 2 * E_center) / (2 * h * h))
E1_direct = (4 * first[0] - first[1]) / 3
E2_direct = (4 * second[0] - second[1]) / 3
E1_half, E2_half = smooth_energies(a_test)[:2]
assert abs(E_center + ZS**2 / 2) < 1e-9
assert abs(E1_direct - E1_half) < 1e-6
assert abs(E2_direct - E2_half) < 5e-6     # finite-difference error in lam

# ---------- growth and cancellation of the Pauli pieces ----------
lengths = (1e-1, 1e-2, 1e-3, 1e-4, 1e-5)
table = [smooth_energies(a) for a in lengths]
for E1, E2, E1_pauli, F2, R4 in table:
    assert abs(E1 - E1_pauli) < 1e-8
    assert abs(F2 + R4 - E2) < 1e-9 * (1 + abs(R4))
limit_error = [abs(row[1] - float(exact_coeff[2])) for row in table]
assert limit_error[-1] < 1e-3 and limit_error[-1] < limit_error[-2] / 3
pole_coeff = 315 * np.pi / 8192
assert abs(lengths[-1] * table[-1][4] / pole_coeff - 1) < 1e-3
log_growth = (table[-1][4] - table[-2][4]
              - pole_coeff * (1 / lengths[-1] - 1 / lengths[-2])) / np.log(10)
assert abs(log_growth - 0.25) < 0.01

# ---------- worked example and output ----------
alpha = constants.fine_structure
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
order0 = -charge**2 / 2
order2 = E1_point * alpha**2
order4 = E2_point * alpha**4
closed = (np.sqrt(1 - (charge * alpha)**2) - 1) / alpha**2
partial_sum = order0 + order2 + order4

print("Exact series coefficients E0/Z^2, E1/Z^4, E2/Z^6:", *exact_coeff)
print("1/r coefficient in q1/phi0 from phi1':", pole_phi, "; from v q0:", pole_v)
print("Point charge, quadrature, atomic units:")
print(f"  E1/Z^4 = {E1_point / z4:.8f}")
print(f"  <phi0|W|phi1>/Z^6 = {term_response / z6:.8f}")
print(f"  <chi0|v^2|chi0>/(2 Z^6) = {term_square / z6:.8f}")
print(f"  -E1<chi0|chi0>/Z^6 = {term_norm / z6:.8f}")
print(f"  E2/Z^6 = {E2_point / z6:.8f}")
print(f"  E2/Z^6 with phi0 admixed to phi1 = {E2_shifted / z6:.8f}")
print(f"Smooth potential, Z = 1, a = {a_test} bohr, atomic units:")
print(f"  E1: DPT {E1_half:.7f}, direct Dirac {E1_direct:.7f}")
print(f"  E2: DPT {E2_half:.7f}, direct Dirac {E2_direct:.7f}")
print("Pauli pieces, Z = 1 (a in bohr; F2, R4, E2 in atomic units):")
for a, row in zip(lengths, table):
    print(f"  a = {a:.0e}  F2 = {row[3]:.5f}  R4 = {row[4]:.5f}  E2 = {row[1]:.6f}")
print(f"Coefficient of 1/a in R4, formula: {pole_coeff:.6f}")
print(f"a*R4 at smallest a: {lengths[-1] * table[-1][4]:.6f}")
print(f"Coefficient of ln(1/a) in R4, from last two rows: {log_growth:.5f}")
print(f"Hydrogen-like Bi, Z = {charge:.0f}, point nucleus:")
print(f"  alpha = {alpha:.10f}, Z alpha = {charge * alpha:.6f}")
print(f"  order c^0  energy = {order0:.4f} hartree")
print(f"  order c^-2 energy = {order2:.4f} hartree")
print(f"  order c^-4 energy = {order4:.4f} hartree = {order4 * hartree_eV:.2f} eV")
print(f"  sum through c^-4  = {partial_sum:.4f} hartree")
print(f"  closed Dirac energy = {closed:.4f} hartree = {closed * hartree_eV:.1f} eV")
print(f"  higher-order remainder = {closed - partial_sum:.4f} hartree")
print("checks complete")
```

Output:

```
Exact series coefficients E0/Z^2, E1/Z^4, E2/Z^6: -1/2 -1/8 -1/16
1/r coefficient in q1/phi0 from phi1': -Z**2/4 ; from v q0: Z**2/4
Point charge, quadrature, atomic units:
  E1/Z^4 = -0.12500000
  <phi0|W|phi1>/Z^6 = -0.25000000
  <chi0|v^2|chi0>/(2 Z^6) = 0.15625000
  -E1<chi0|chi0>/Z^6 = 0.03125000
  E2/Z^6 = -0.06250000
  E2/Z^6 with phi0 admixed to phi1 = -0.06250000
Smooth potential, Z = 1, a = 0.5 bohr, atomic units:
  E1: DPT -0.0632881, direct Dirac -0.0632881
  E2: DPT -0.0054324, direct Dirac -0.0054324
Pauli pieces, Z = 1 (a in bohr; F2, R4, E2 in atomic units):
  a = 1e-01  F2 = -1.42101  R4 = 1.37930  E2 = -0.041705
  a = 1e-02  F2 = -12.86335  R4 = 12.80186  E2 = -0.061487
  a = 1e-03  F2 = -122.16090  R4 = 122.09842  E2 = -0.062476
  a = 1e-04  F2 = -1209.94552  R4 = 1209.88302  E2 = -0.062500
  a = 1e-05  F2 = -12082.61001  R4 = 12082.54751  E2 = -0.062500
Coefficient of 1/a in R4, formula: 0.120801
a*R4 at smallest a: 0.120825
Coefficient of ln(1/a) in R4, from last two rows: 0.25000
Hydrogen-like Bi, Z = 83, point nucleus:
  alpha = 0.0072973526, Z alpha = 0.605680
  order c^0  energy = -3444.5000 hartree
  order c^-2 energy = -315.9025 hartree
  order c^-4 energy = -57.9442 hartree = -1576.74 eV
  sum through c^-4  = -3818.3467 hartree
  closed Dirac energy = -3836.3696 hartree = -104392.9 eV
  higher-order remainder = -18.0229 hartree
checks complete
```
